# Equal rms radii, nearly equal 1s energies, and the fourth moment

Three nuclear models of charge \(Z=80\) spread their protons very differently: a uniform sphere with a sharp edge, a Fermi distribution with a soft surface, and a Gaussian with no flat interior. Once their root-mean-square radii are made equal, why does a 1s electron hardly tell them apart, and what sets the small difference that remains?

## What the electron can sense

Take one electron in the 1s state of the Dirac equation, with a fixed spherical nucleus whose charge density \(n(r)\) integrates to one. Other electrons, nuclear recoil and QED corrections are left out. In atomic units the electron's potential energy is

\[
V(\mathbf r)=-Z\int\frac{n(r')}{|\mathbf r-\mathbf r'|}\,d^3r',\qquad \nabla^2V=4\pi Z\,n .
\]

The sign of the second equation follows from \(\nabla^2|\mathbf r-\mathbf r'|^{-1}=-4\pi\delta(\mathbf r-\mathbf r')\).

Outside the charge every model gives \(-Z/r\). Two models A and B therefore differ only through \(\delta V=V_B-V_A\), which is confined to the nuclear region apart from the rapidly decaying tails. If the electron density were constant there, the energy difference would be that constant times \(\int\delta V\,d^3r\). This integral turns out to depend on the charge distribution through \(\langle r^2\rangle\) alone. A difference at equal rms radius therefore needs an electron density that varies across the nucleus.

To make this quantitative, start from \(H_A|A\rangle=E_A|A\rangle\) and \(H_B|B\rangle=E_B|B\rangle\). The Hamiltonians differ only by \(\delta V\). Taking \(\langle A|H_B-H_A|B\rangle\), with \(H_B\) acting to the right and the Hermitian \(H_A\) to the left, gives

\[
(E_B-E_A)\langle A|B\rangle=\langle A|\delta V|B\rangle .
\]

This is exact within the model. Replacing \(B\) by \(A\) in the states gives the first-order form

\[
E_B-E_A\approx\int\rho\,\delta V\,d^3r ,
\]

where \(\rho\) is the normalized electron density of model A. The replacement neglects the relaxation of the electron density when the nucleus is changed.

## From potential to moments

The moments belong to the charge, so the weight must be moved from \(\delta V\) to \(\delta n=n_B-n_A\). Define a function \(U(r)\), regular at the origin, by \(\nabla^2U=\rho\) and \(U(0)=0\). Green's theorem gives

\[
\int(\nabla^2U)\,\delta V\,d^3r=\int U\,\nabla^2\delta V\,d^3r=4\pi Z\int U\,\delta n\,d^3r .
\]

The surface terms vanish because both nuclei carry the same charge, so that \(\delta V\) dies off with the tails of the charge. Hence

\[
E_B-E_A\approx4\pi Z\left(\langle U\rangle_B-\langle U\rangle_A\right),
\]

where the brackets are averages over the nuclear charge.

Let \(\bar\rho(r)\) be the mean electron density inside the sphere of radius \(r\):

\[
\bar\rho(r)=\frac{3}{r^3}\int_0^r\rho(q)\,q^2\,dq .
\]

Integrating \(\nabla^2U=\rho\) once gives

\[
\frac{dU}{dr}=\frac1{r^2}\int_0^r\rho(q)\,q^2\,dq=\frac{r\bar\rho}{3}.
\]

Since even moments are wanted, use \(s=r^2\) as the variable, with \(d/ds=(2r)^{-1}d/dr\). The first derivative is

\[
\frac{dU}{ds}=\frac{\bar\rho}{6}.
\]

Differentiating the definition of \(\bar\rho\) gives \(d\bar\rho/dr=3(\rho-\bar\rho)/r\), and so

\[
\frac{d^2U}{ds^2}=\frac1{2r}\cdot\frac16\cdot\frac{3(\rho-\bar\rho)}{r}=\frac{\rho-\bar\rho}{4r^2}.
\]

Now expand \(U\) about \(s=a^2\), where \(a\) is the rms radius of model A, and average over the charge:

\[
\langle U\rangle\approx U(a)+\frac{\bar\rho(a)}6\left(\langle r^2\rangle-a^2\right)+\frac{\rho(a)-\bar\rho(a)}{8a^2}\left\langle(r^2-a^2)^2\right\rangle .
\]

The constant cancels between the models because both charge densities are normalized. The linear term contributes

\[
\Delta E_{\rm lin}=\frac{2\pi Z}{3}\,\bar\rho(a)\,\delta\langle r^2\rangle ,
\]

which is the ordinary sensitivity to nuclear size. It vanishes at equal rms radius. In the quadratic term, \(\langle(r^2-a^2)^2\rangle=\langle r^4\rangle-a^4\) when \(\langle r^2\rangle=a^2\). Multiplication by \(4\pi Z\) leaves

\[
E_B-E_A\approx-K\,\delta\langle r^4\rangle,\qquad
K=\frac{\pi Z}{2a^2}\left[\bar\rho(a)-\rho(a)\right].
\]

The coefficient measures how far the electron density at the rms radius has fallen below its mean inside that radius. Because the density falls outward, \(K>0\), and as long as this term outweighs those of higher moments, the model with the larger fourth moment is more strongly bound. The Gaussian shows why. It has more charge near the centre and more in the tail than a uniform sphere of the same rms radius. Its potential is deeper at the centre, where the electron density is highest, and the compensating region of positive \(\delta V\) lies where the density is lower.

## Why the density falls so little

The radial functions \(P\) and \(Q\) of a 1s state are normalized by \(\int(P^2+Q^2)\,dr=1\). With \(g=P/r\) and \(f=Q/r\), the density is \(\rho=(g^2+f^2)/4\pi\), and the Dirac equation reads

\[
g'=\frac{2c^2+E-V}{c}\,f,\qquad f'=-\frac{2f}{r}-\frac{E-V}{c}\,g ,
\]

where \(E\) excludes the rest energy. Inside a heavy nucleus \(-V\) is tens of MeV, while \(2c^2\) is about 1 MeV and \(|E|\) is smaller still. Keep only \(-V\) for an estimate.

For a uniform sphere of radius \(R\), \(V=-Z(3-r^2/R^2)/(2R)\). Set \(x=r/R\) and \(\zeta=Z/c=Z\alpha\). Then

\[
\frac{dg}{dx}=\zeta\,\frac{3-x^2}{2}\,f,\qquad
\frac{df}{dx}=-\frac{2f}{x}-\zeta\,\frac{3-x^2}{2}\,g .
\]

Choose \(g(0)=1\), since only ratios of densities are needed here. To first order in \(\zeta\), the second equation is \((x^2f)'=-\zeta(3x^2-x^4)/2\), so that

\[
f=-\zeta\left(\frac x2-\frac{x^3}{10}\right).
\]

Inserting this in the first equation gives

\[
\frac{dg}{dx}=-\zeta^2\left(\frac{3x}4-\frac{2x^3}5+\frac{x^5}{20}\right),
\]

\[
g=1-\zeta^2\left(\frac{3x^2}8-\frac{x^4}{10}+\frac{x^6}{120}\right).
\]

The squares are, to order \(\zeta^2\),

\[
g^2=1-\zeta^2\left(\frac{3x^2}4-\frac{x^4}5+\frac{x^6}{60}\right),
\]

\[
f^2=\zeta^2\left(\frac{x^2}4-\frac{x^4}{10}+\frac{x^6}{100}\right),
\]

and their sum is

\[
\frac{\rho(r)}{\rho(0)}=1-\zeta^2\left(\frac{x^2}{2}-\frac{x^4}{10}+\frac{x^6}{150}\right)+O(\zeta^4).
\]

The mean of \(x^k\) over a sphere is \(3/(k+3)\) times its value at the surface. The three powers therefore enter \(\bar\rho-\rho\) with the factors \(2/5\), \(4/7\) and \(2/3\). At the rms radius \(x^2=3/5\), and

\[
\frac{\bar\rho(a)-\rho(a)}{\rho(0)}\approx\zeta^2(0.1200-0.0206+0.0010)=0.100\,\zeta^2 .
\]

For \(Z=80\), \(\zeta=0.584\) and the estimate is 3.4 %. A numerical solution of the full radial equations, for a uniform nucleus with \(a=5.5\) fm, gives a drop of 3.62 % relative to \(\bar\rho(a)\), or 3.41 % relative to \(\rho(0)\), which is the reference of the estimate. So close a match is partly accidental: the equations with only \(-V\) kept, solved to all orders in \(\zeta\), give 3.23 % of \(\rho(0)\), and the neglected terms \(2c^2\) and \(E\) supply the rest. When the speed of light is enlarged 100 times, which makes the electron almost nonrelativistic, the drop is 0.235 %. Most of the variation is thus relativistic.

The small nonrelativistic part can be traced as well. Near the centre the Schrödinger equation gives \(\nabla^2\psi\approx2V(0)\psi\) with \(V(0)=-3Z/(2R)\). Therefore \(\psi\propto1-Zr^2/(2R)\), and the density falls by a fraction of order \(Za\), with \(a\) in bohr. This part is linear in \(Z\) at fixed radius, while the relativistic part is quadratic, so its relative weight grows towards small \(Z\).

The near-equality of the energies can now be read from a ratio. Define the energy scale of the linear term, \(S=(2\pi Z/3)\,\bar\rho(a)\,a^2\). Dividing \(K\,\delta\langle r^4\rangle\) by \(S\) gives

\[
\frac{|E_B-E_A|}{S}\approx\frac34\cdot\frac{\bar\rho(a)-\rho(a)}{\bar\rho(a)}\cdot\frac{|\delta\langle r^4\rangle|}{a^4}.
\]

The middle factor is a few per cent at \(Z=80\), and the last is below one half for the three models considered here.

## The three fourth moments

For the uniform sphere \(\langle r^k\rangle=3R^k/(k+3)\). The condition \(a^2=3R^2/5\) then gives \(\langle r^4\rangle/a^4=(3/7)(5/3)^2=25/21=1.190\).

The Gaussian \(n\propto\exp(-3r^2/2a^2)\) has variance \(\sigma^2=a^2/3\) along each axis. In \(\langle(x^2+y^2+z^2)^2\rangle\) the three fourth powers give \(9\sigma^4\) and the cross terms \(6\sigma^4\), in total \(15\sigma^4\). Hence \(\langle r^4\rangle/a^4=5/3=1.667\).

The Fermi model is \(n\propto F(r)=[1+e^{(r-c_F)/d}]^{-1}\). The distance over which \(F\) falls from 90 % to 10 % is \(t=4d\ln3\). Integration by parts gives

\[
\int_0^\infty r^kF\,dr=\frac1{k+1}\int_0^\infty r^{k+1}(-F')\,dr .
\]

Here \(-F'\) is a narrow, even distribution in \(u=r-c_F\). Extending it to \(u=-\infty\) costs terms of order \(e^{-c_F/d}\), which are neglected. Its moments follow from a generating function. With \(v=F\) as the integration variable and \(e^{u/d}=(1-v)/v\),

\[
\langle e^{\tau u}\rangle=\int_0^1\left(\frac{1-v}{v}\right)^{\tau d}dv=\frac{\pi\tau d}{\sin(\pi\tau d)} .
\]

Expansion in \(\tau\) gives \(\langle u^2\rangle=(\pi d)^2/3\), \(\langle u^4\rangle=7(\pi d)^4/15\) and \(\langle u^6\rangle=31(\pi d)^6/21\). Inserting these in \(\langle(c_F+u)^{k+1}\rangle\) for \(k=2,4,6\), with \(\beta=(\pi d/c_F)^2\), yields

\[
\langle r^2\rangle=\frac{3c_F^2}5\,\frac{1+\frac{10}3\beta+\frac73\beta^2}{1+\beta},
\]

\[
\langle r^4\rangle=\frac{3c_F^4}7\,\frac{1+7\beta+\frac{49}3\beta^2+\frac{31}3\beta^3}{1+\beta}.
\]

For \(t=2.30\) fm, \(d=0.5234\) fm. The condition \(a=5.5\) fm requires \(c_F=6.641\) fm, which gives \(\beta=0.0613\) and \(\langle r^4\rangle/a^4=1.282\). The soft surface raises the fourth moment only a little above that of the uniform sphere.

## Numbers at Z = 80

The radii are round model parameters. Integrating the radial equations outward and inward, and adjusting the energy until \(f/g\) agrees at \(r=1/Z\), gives these 1s energies:

| Nucleus | 1s energy (eV) | Shift from point nucleus (eV) |
|---|---|---|
| point | −96115.843 | 0 |
| uniform | −96060.541 | 55.303 |
| Fermi | −96060.643 | 55.200 |
| Gaussian | −96061.081 | 54.763 |

The decimals serve to compare the models. They are not a claim about a real atom, whose omitted effects are listed at the start.

The law takes its coefficient from the uniform nucleus. There the mean density is \(\bar\rho(a)=9.102\times10^5\) bohr\(^{-3}\), and \(a=5.5\) fm is \(1.0393\times10^{-4}\) bohr. With 27.211 eV per hartree,

\[
S=\frac{2\pi\cdot80}{3}\,(9.102\times10^5)(1.0393\times10^{-4})^2\times27.211\ \text{eV}=44.8\ \text{eV}.
\]

Since \(K=\tfrac34\,S\,(\bar\rho-\rho)/(\bar\rho a^4)\) and \(a^4=915.1\) fm\(^4\),

\[
K=\frac{0.75\times0.0362\times44.8\ \text{eV}}{915.1\ \text{fm}^4}=1.33\times10^{-3}\ \text{eV/fm}^4 .
\]

The fourth moments are 1089.4, 1172.8 and 1525.1 fm\(^4\) for the uniform, Fermi and Gaussian models. The increases over the uniform value are 83.5 and 435.7 fm\(^4\), so the law predicts

\[
\text{Fermi}-\text{uniform}:\quad-(1.33\times10^{-3})(83.5)\ \text{eV}=-0.111\ \text{eV},
\]

\[
\text{Gaussian}-\text{uniform}:\quad-(1.33\times10^{-3})(435.7)\ \text{eV}=-0.579\ \text{eV}.
\]

The differences of the computed eigenvalues are −0.102 eV (−0.00376 hartree) and −0.540 eV (−0.01985 hartree). The law is too large in magnitude by 8 % and 7 % of these values. The energy differences stand as 0.189 to 1, and the fourth-moment differences as 0.192 to 1. This closeness is partly accidental. Measured against the first-order energies given in the last section, the law is too large by 10 % and 14 %, and those energies stand as 0.199 to 1. Density relaxation, about 1 % of the Fermi eigenvalue difference and 6 % of the Gaussian one, happens to bring the two errors together.

The residuals are 0.19 % and 0.98 % of the 55.3 eV finite-size shift. By contrast, a uniform nucleus with an rms radius larger by 1 %, or 0.055 fm, has a 1s energy higher by 0.891 eV. The linear term predicts 0.901 eV. The sensitivity is \(0.891/0.055=16.2\) eV/fm, so the Fermi and Gaussian residuals correspond to reductions of the uniform rms radius by 0.006 and 0.033 fm. A single 1s energy cannot separate such a small change of radius from a change of shape.

## What the fourth moment leaves out

The law is the leading term of an expansion in the shape of the charge, but higher terms are not suppressed by further powers of \(\zeta\). In the interior density the \(x^4\) and \(x^6\) terms carry the same \(\zeta^2\) as the \(x^2\) term, with smaller numerical coefficients. The next correction follows from

\[
\frac{d^3U}{ds^3}=\frac1{2r}\frac{d}{dr}\left(\frac{\rho-\bar\rho}{4r^2}\right)=\frac{r\rho'-5(\rho-\bar\rho)}{8r^4},
\]

where \(\bar\rho'=3(\rho-\bar\rho)/r\) was used again. It multiplies the third central moment of \(r^2\):

\[
\Delta E_3=\frac{4\pi Z}{6}\left.\frac{d^3U}{ds^3}\right|_{r=a}\delta\left\langle(r^2-a^2)^3\right\rangle,
\]

\[
\left\langle(r^2-a^2)^3\right\rangle=\langle r^6\rangle-3a^2\langle r^4\rangle+2a^6 .
\]

Evaluated with the uniform-nucleus density, this term is +0.011 eV for the Fermi model and +0.087 eV for the Gaussian. The corrected predictions are −0.100 and −0.492 eV. They should be compared with the first-order integral \(\int\rho\,\delta V\,d^3r\), which is −0.101 and −0.507 eV. For the Gaussian, the cubic term removes the 0.072 eV excess of the fourth-moment law over first-order theory and overshoots by 0.015 eV. The next term of the expansion, proportional to the fourth central moment of \(r^2\), is −0.017 eV for the Gaussian and accounts for this remainder to within 0.002 eV. The series about \(r=a\) continues the interior density beyond \(r=R\), where the true density follows a different function and the Gaussian still has charge, but this changes the first-order energy by only about 0.001 eV.

The step from first-order theory to the eigenvalue difference is density relaxation. It contributes −0.001 eV for the Fermi model and −0.033 eV for the Gaussian. In the Gaussian case, therefore, the 7 % agreement of the law is partly a cancellation: the neglected higher moments would weaken the predicted binding, and the neglected relaxation would strengthen it.

These results also mark where the law stops being useful. If the rms radii differ, even by a fraction of a per cent, the linear term competes with the fourth-moment term or exceeds it. The partial cancellation between higher moments and relaxation is a result for the models compared here, not a general rule for other shapes. And as \(\zeta\) grows, the electron density varies more across the nucleus: at fixed \(a=5.5\) fm the drop rises from 0.27 % at \(Z=20\) to 5.6 % at \(Z=100\) and 7.6 % at \(Z=118\). The Gaussian residual, as a share of the finite-size shift, rises from 0.09 % at \(Z=20\) to 0.98 % at \(Z=80\) and then levels off, at 1.25 % for both \(Z=100\) and \(Z=118\). By this measure equal rms radii protect the 1s energy less well as \(Z\) grows, up to about \(Z=100\).
